# Multilayer X-ray reflectivity by Parratt recursion with rough interfaces

## The scheme

An X-ray beam of wavelength $\lambda$ strikes a layered film at grazing angle $\theta$. Number the media downward: air is 0, the layers are $1,\dots,N$ with thicknesses $d_j$, and a semi-infinite substrate is $N+1$. Let $X_j$ be the ratio of upward to downward wave amplitude at the bottom of medium $j$. Start with $X_{N+1}=0$ and work upward:

$$X_j=\frac{r_j+X_{j+1}E_{j+1}}{1+r_jX_{j+1}E_{j+1}},\qquad E_j=e^{2ik_jd_j},\qquad R=|X_0|^2, \tag{1}$$

$$r_j=\frac{k_j-k_{j+1}}{k_j+k_{j+1}}\,e^{-2k_jk_{j+1}\sigma_j^2}. \tag{2}$$

Here $k_j$ is the wavevector component normal to the surface in medium $j$, with $\mathrm{Im}\,k_j\ge0$, and $\sigma_j$ is the rms width of the interface below medium $j$. For sharp, flat, homogeneous layers and $s$ polarisation the recursion solves the wave equation without approximation. The exponential in (2), the Névot–Croce factor, is an approximation, correct through order $\sigma^2$. Once $\sigma$ is comparable with a neighbouring layer thickness, the interfaces overlap and $d_j$ no longer describes a separate homogeneous layer. Diffuse scattering is not calculated.

Two simpler choices lead to trouble: carrying the amplitudes themselves instead of their ratio, and damping each reflection by the roughness factor of a simple mirror. Their faults lead to (1) and (2).

## Waves in the layers

Take the time factor $e^{-i\omega t}$, depth $z$ positive downward, and $K=2\pi/\lambda$. Write the refractive index as $n=1-\delta+i\beta$. Well above the electronic binding frequencies, electrons of density $\rho_e$ respond as free charges, so $n^2=1-r_e\rho_e\lambda^2/\pi$, with $r_e$ the classical electron radius. Hence

$$\delta=\frac{r_e\lambda^2\rho_e}{2\pi},\qquad \beta=\frac{\mu\lambda}{4\pi}.$$

The second relation holds because intensity decays as $e^{-2\beta Kz}=e^{-\mu z}$.

The in-plane wavevector $K\cos\theta$ is the same in all media. With $\chi=1-n^2$, the electric field $\psi(z)$ obeys

$$\psi''+k_j^2\psi=0,\qquad k_j=K\sqrt{\sin^2\theta-\chi_j}.$$

Putting $\eta=\delta-i\beta$ gives $\chi=\eta(2-\eta)$, which avoids subtracting two numbers close to one.

## The naive sweep and its overflow

Let $D_j,U_j$ be the downward and upward amplitudes at the bottom of medium $j$, and $D',U'$ those at the top of medium $j+1$. Continuity of $\psi$ and $\psi'$ requires

$$D_j+U_j=D'+U',\qquad k_j(D_j-U_j)=k_{j+1}(D'-U').$$

Divide the second equation by $k_j$, then add it to and subtract it from the first:

$$D_j=\frac{(k_j+k_{j+1})D'+(k_j-k_{j+1})U'}{2k_j},$$
$$U_j=\frac{(k_j-k_{j+1})D'+(k_j+k_{j+1})U'}{2k_j}.$$

The downward wave is $e^{ikz}$, so moving up through layer $j+1$ gives

$$D'=D_{j+1}e^{-ik_{j+1}d_{j+1}},\qquad U'=U_{j+1}e^{ik_{j+1}d_{j+1}}.$$

One could start with $D=1,U=0$ in the substrate, sweep to the air, and divide at the end. But $|e^{-ikd}|=e^{d\,\mathrm{Im}\,k}$ grows without limit. In Al at 8.05 keV and $\theta=0.1^\circ$, $\mathrm{Im}\,k=0.1506$ nm$^{-1}$. Double precision overflows near $e^{710}$, hence at a thickness of about $710/0.1506\approx4710$ nm. For Al on SiO₂ the sweep was finite at 0.98 of this limit and failed at 1.02 of it. The answer itself is harmless: $R=0.981$.

The cure is to divide at every interface. Dividing $U_j$ by $D_j$, and then numerator and denominator by $(k_j+k_{j+1})D'$, gives (1), because $U'/D'=X_{j+1}E_{j+1}$. The growing exponential has cancelled, and $|E_j|\le1$. At 1.02 of the overflow thickness the recursion agreed with a 40-digit amplitude sweep to within $10^{-12}$ in amplitude.

An error in $X_{j+1}$ is passed upward with the factor

$$\frac{\partial X_j}{\partial X_{j+1}}=\frac{(1-r_j^2)E_{j+1}}{(1+r_jX_{j+1}E_{j+1})^2}.$$

A thick absorbing or evanescent layer therefore suppresses errors from below, provided that the denominator is not small.

Can the denominator vanish? For sharp interfaces, define $Y=-i\psi'/\psi$, which is continuous. The energy flux is proportional to

$$J=\mathrm{Im}(\psi^*\psi')=|\psi|^2\,\mathrm{Re}\,Y,\qquad J'=-\mathrm{Im}(k^2)|\psi|^2\le0.$$

In an absorbing substrate $Y=k_{N+1}$ has a positive real part, so $J>0$ there. Since $J$ cannot decrease on moving upward, $\psi$ has no zero and $\mathrm{Re}\,Y>0$ throughout. With $D_j=\psi(1+Y/k_j)/2$ and $D'=\psi(1+Y/k_{j+1})/2$, the denominator in (1) equals $2k_{j+1}(k_j+Y)/[(k_j+k_{j+1})(k_{j+1}+Y)]$. The factor $k_j+Y$ cannot vanish when $\mathrm{Re}\,k_j\ge0$. The remaining exception is $k_{j+1}=0$, a lossless layer exactly at its own critical angle, where (1) becomes $0/0$ although $R$ has a finite limit. Any absorption in the layer excludes this case. In air, where $k_0$ is real,

$$R=\left|\frac{k_0-Y}{k_0+Y}\right|^2=1-\frac{4k_0\,\mathrm{Re}\,Y}{|k_0+Y|^2}\le1.$$

This does not bound $|X_j|$ by one inside a layer with complex $k_j$. In 200 random sharp, absorbing stacks of five layers on a substrate, between $0.02^\circ$ and $2^\circ$, all results were finite and the largest $R$ was 0.999998.

## The naive roughness factor and its replacement

A mirror displaced by a height $h$ changes the reflected phase by $2k_0h$. Averaging over Gaussian heights gives the amplitude factor $e^{-2k_0^2\sigma^2}$. Below the critical angle of a lossless material this factor makes energy disappear from the specular beam. That may describe diffuse loss from laterally extended hills, but it cannot describe a graded interface, which neither absorbs nor scatters sideways.

Suppose instead that the wave sees the laterally averaged index, which assumes roughness with a short lateral correlation length. The profile is then

$$k^2(z)=k_0^2+(k_1^2-k_0^2)F(z),$$

where $F$ rises from 0 to 1 and $F'$ is a Gaussian of variance $\sigma^2$. Relative to a sharp step $\Theta(z)$, the perturbation is $V=(k_1^2-k_0^2)(F-\Theta)$.

Let $\psi_s$ and $r_s$ belong to the sharp step, and $\psi$ and $r$ to the graded one, both with unit incident amplitude. Their equations give

$$\frac{d}{dz}(\psi_s\psi'-\psi\psi_s')=-V\psi_s\psi.$$

Integrate across the interface. Far below, both waves are proportional to $e^{ik_1z}$ and the bracket is zero. Far above, inserting $e^{ik_0z}+re^{-ik_0z}$ and its sharp counterpart gives $-2ik_0(r-r_s)$. Therefore

$$r-r_s=\frac{i}{2k_0}\int V\psi_s\psi\,dz.$$

To leading order replace $\psi$ by $\psi_s$. Near the step $\psi_s^2\approx t^2(1+2ik_1z)$, with $t=2k_0/(k_0+k_1)$. Symmetry gives $\int V\,dz=0$, and integration by parts gives

$$\int z(F-\Theta)\,dz=-\frac12\int z^2[F'-\delta(z)]\,dz=-\frac{\sigma^2}{2},$$

where $\delta(z)$ is the Dirac function. Thus

$$r-r_s=\frac{k_1t^2(k_1^2-k_0^2)\sigma^2}{2k_0}
=2k_0k_1\frac{k_1-k_0}{k_0+k_1}\sigma^2=-2k_0k_1\sigma^2r_s.$$

The neglected response of $\psi$ within the profile is of order $\sigma^2$. Integrated against $V$ over a width $\sigma$, it enters $r$ at order $\sigma^3$.

A second limit supports the exponential form. Far above the critical angle, first-order scattering from air gives

$$r\approx\frac{k_0^2-k_1^2}{4k_0^2}\int F'(z)e^{2ik_0z}dz
=\frac{k_0^2-k_1^2}{4k_0^2}e^{-2k_0^2\sigma^2}.$$

Here $k_1\approx k_0$, so (2) has this limit as well as the correct small-$\sigma$ term.

Inside a stack, transmission must be right too. Summing repeated reflections at one interface gives $r+\tau y/(1-r'y)$, where $y=X_{j+1}E_{j+1}$, $r'$ is the reflection from below, and $\tau$ is the product of the two transmission amplitudes. With $r'=-r$ and $\tau=1-r^2$ this is (1). Exchanging the two media in the perturbation result confirms $r'=-r$ through order $\sigma^2$.

For $\tau$, repeat the bracket argument with $\psi_s$ replaced by the sharp solution $\phi_s$ incident from below. The result is

$$t_{\rm rough}-t=\frac{i}{2k_1}\int V\phi_s\psi\,dz,\qquad \phi_s\psi_s\approx t't\,[1+i(k_1-k_0)z],$$

with $t'=2k_1/(k_0+k_1)$. The same integral of $z(F-\Theta)$ makes the relative change of $t$ equal to $(k_0-k_1)^2\sigma^2/2$. Exchanging media gives the same change for $t'$. Since $tt'=1-r_s^2=4k_0k_1/(k_0+k_1)^2$,

$$\tau\approx(1-r_s^2)[1+(k_0-k_1)^2\sigma^2]=1-r_s^2(1-4k_0k_1\sigma^2),$$

which is $1-r^2$ through order $\sigma^2$.

A finely sliced error-function profile of an air/Al interface tests the factor between $0.05^\circ$ and $0.5^\circ$. When $\sigma$ falls from 0.8 to 0.4 nm, the largest amplitude error of the sharp formula falls from $1.62\times10^{-2}$ to $4.20\times10^{-3}$, a factor of 3.9. The error of (2) falls from $1.59\times10^{-3}$ to $1.99\times10^{-4}$, a factor of 8.0, as expected for a remainder of order $\sigma^3$. The mirror factor has errors of $2.99\times10^{-2}$ and $7.62\times10^{-3}$. Judged by the largest amplitude error in this angular range, it is worse than ignoring roughness, though not at every angle.

Between two evanescent media, $k_jk_{j+1}$ is negative and the factor exceeds one. With both decay constants near 0.15 nm$^{-1}$ and $\sigma=0.6$ nm the excess is about 1.6%. It grows rapidly for wider interfaces, and the energy bound above was proved for sharp ones.

## Critical reflection

Define $\sin^2\theta_c=\mathrm{Re}\,\chi_1$, so $\theta_c\approx\sqrt{2\delta}$. Below this angle a lossless substrate has $k_1=i\kappa$. Then $|k_0-i\kappa|=|k_0+i\kappa|$, and the exponent in (2) is imaginary, so $R=1$ even with roughness.

Absorption rounds the edge. At $\theta_c$, put $b=-\mathrm{Im}\,\chi_1/\mathrm{Re}\,\chi_1\approx\beta/\delta$. Then $(k_1/k_0)^2=ib$, so $k_1/k_0=\sqrt{b/2}\,(1+i)$. For a sharp surface,

$$R(\theta_c)=\frac{1+b-\sqrt{2b}}{1+b+\sqrt{2b}}.$$

For bare Al, $b=0.01985$ and $\sqrt{2b}=0.1992$. The ratio is $0.8206/1.2191=0.673$, in agreement with the recursion. An absorption ratio of 2% removes a third of the reflected intensity because it enters through a square root.

Far above the edge, $r=(k_0^2-k_1^2)/(k_0+k_1)^2\approx\sin^2\theta_c/(4\sin^2\theta)$, so

$$R\approx\left(\frac{\sin\theta_c}{2\sin\theta}\right)^4.$$

At $3^\circ$ this gives $2.315\times10^{-6}$ for sharp Al, against $2.330\times10^{-6}$ from the recursion. The next term in $k_1$ raises $R$ by the fraction $(\theta_c/\theta)^2\approx0.6\%$, which accounts for nearly all of the difference; absorption supplies the small remainder.

## Fringes from one film

Take one sharp, lossless film, denser than its substrate, above the film's critical angle. With $\varphi=2k_1d$,

$$R=1-\frac{(1-r_0^2)(1-r_1^2)}{1+r_0^2r_1^2+2r_0r_1\cos\varphi}.$$

Since $k_0>k_1$ and $k_1<k_2$, we have $r_0>0$ and $r_1<0$. At fixed $k_j$, $R$ is therefore smallest at $\cos\varphi=1$. There

$$X_0=\frac{r_0+r_1}{1+r_0r_1}=\frac{2k_1(k_0-k_2)}{2k_1(k_0+k_2)}=\frac{k_0-k_2}{k_0+k_2},$$

which is the amplitude from the bare substrate. A half-wave film is invisible at that angle. Thus $R/R_{\rm substrate}\ge1$, with equality at $k_1d=m\pi$, or

$$\sin^2\theta_m=\sin^2\theta_c+\left(\frac{m\lambda}{2d}\right)^2.$$

For 40 nm of Al on SiO₂ and $m=5$, $\lambda/(2d)=0.15402/80=0.001925$. The formula gives $0.5991^\circ$, where the recursion also places the minimum. If the film is less dense than the substrate, then above the substrate's critical angle $r_1>0$ and the half-wave points become maxima of the ratio. Minima of $R$ itself are shifted by its steep fall, so the falling background should be divided out first.

## An oxidised aluminium film

Consider 3 nm of Al₂O₃ on 40 nm of Al on thick SiO₂, with $\sigma=0.8$, 0.6 and 0.4 nm from top to bottom. Densities and attenuation coefficients are rough typical inputs. At $0.5^\circ$ the normal wavevectors in air, oxide, Al and SiO₂ have real parts 0.35600, 0.30711, 0.31463 and 0.32143 nm$^{-1}$.

At the bottom interface the sharp ratio is $-0.00679/0.63606=-0.01068$. The roughness factor is $e^{-0.0324}=0.968$, hence $X_2=r_2=-0.01034+0.00059i$.

The Al layer contributes a phase of $2(0.31463)(40)=25.17$, close to $8\pi$, and a damping $e^{-2(0.000875)(40)}=0.932$. So $X_2E_2=-0.00965+0.00018i$. Adding $r_1=-0.01128-0.00030i$ gives $X_1=-0.02093-0.00011i$; the denominator changes this by about one part in $10^4$.

Across the oxide the phase is 1.843, giving $X_1E_1=0.0057-0.0201i$. With $r_0=0.0641-0.0009i$, the last step gives $X_0=0.0698-0.0209i$ and

$$R=0.0698^2+0.0209^2=5.31\times10^{-3}.$$

Sharp interfaces would give $6.85\times10^{-3}$. At $1.5^\circ$ roughness matters far more: $3.48\times10^{-6}$ against $4.95\times10^{-5}$.

At $0.5^\circ$ the amplitude reflected by the outer surface is about six times that of either buried interface. The rougher outer surface loses this lead with angle, but at $1.5^\circ$ its amplitude is still 2.5 to 3.6 times larger. Its interference with the SiO₂ interface therefore measures mainly the total thickness. Fitting the spacing of 11 minima of $R\sin^4\theta$, with $k$ calculated for Al, gives 42.8 nm; the total is 43.0 nm and the Al alone is 40 nm. The fit ignores the oxide/Al reflection, which causes most of the small difference. Using the Al wavevector in the oxide too matters far less.

## Use on real films

Thicker films have narrower fringes. For 400 nm of Al the fringe spacing well above the critical angle would be about $0.011^\circ$, comparable with a beam divergence of $0.01^\circ$. Sputtered Al can also be rougher than assumed here.

The following changes were made one at a time. Each figure is the largest change between $0.1^\circ$ and $1.5^\circ$, relative to the original $R$ at the same angle. Replacing the infinite oxide by 300 nm of SiO₂ on Si with $\sigma=0.3$ nm at the Si interface changes $R$ by up to about 77% (76% on a coarser $0.0025^\circ$ grid), the largest effect examined for a perfectly collimated beam. The figure is 95% for a sharp Si interface and 53% for $\sigma=0.5$ nm, and it falls to 11% when both curves are smeared by a divergence of $0.01^\circ$ FWHM. Using the mirror-type factor at each interface gives about 30%, in a narrow feature near $0.254^\circ$ that a $0.0025^\circ$ grid underestimates as 27%. This shows the sensitivity to the formula and is not a reliable estimate for long lateral correlation, because (1) still sets the transmission product to $1-r_j^2$, which does not hold for displaced flat interfaces. Approximate dispersion corrections give 24%, a Gaussian divergence of $0.01^\circ$ FWHM 19%, and a second spectral line 20 eV lower with half the intensity of the first 13%. A fully graded profile differs by about 3%, and $p$ polarisation by 0.27%. For this stack the layer model and the instrument therefore matter more than the error of the Névot–Croce factor relative to a graded profile. If the roughness has a long lateral correlation, the choice of roughness factor matters too.

The critical plateau needs one more correction. A 0.1 mm beam overspills a 20 mm sample below $0.286^\circ$, which is above the critical angle of Al, $0.234^\circ$. At $0.1^\circ$ the sample intercepts a fraction $20\sin(0.1^\circ)/0.1\approx0.35$ of a uniform beam. Without a footprint correction, this loss could be mistaken for poor reflection. The remaining values are in the numerical output.

## Computed values

```
photon energy 8.05 keV, wavelength 0.15402 nm
Al2O3: density 3.10 g/cm3, attenuation 98.8 1/cm
  delta 9.740e-06, beta 1.211e-07, theta_c 0.2529 deg
Al: density 2.70 g/cm3, attenuation 135.0 1/cm
  delta 8.335e-06, beta 1.655e-07, theta_c 0.2339 deg
SiO2: density 2.20 g/cm3, attenuation 79.3 1/cm
  delta 7.037e-06, beta 9.718e-08, theta_c 0.2149 deg
Si: density 2.33 g/cm3, attenuation 149.1 1/cm
  delta 7.440e-06, beta 1.828e-07, theta_c 0.2210 deg
thickness: oxide 3.0 nm, Al 40.0 nm
sigma, top to bottom: 0.8, 0.6, 0.4 nm
recursion minus linear system, max 8.5e-16
bare Al at theta_c: b 0.01985, R formula 0.6731, recursion 0.6731
bare Al at 3 deg: R 2.330e-06, tail law 2.315e-06
film minimum m=1: formula 0.2586 deg, found 0.2586 deg
film minimum m=2: formula 0.3216 deg, found 0.3215 deg
film minimum m=5: formula 0.5991 deg, found 0.5991 deg
film minimum m=10: formula 1.1277 deg, found 1.1277 deg
sigma 0.8 nm, amplitude error: sharp 1.62e-02, Nevot-Croce 1.59e-03
  with exp(-2 k0^2 sigma^2): 2.99e-02
sigma 0.4 nm, amplitude error: sharp 4.20e-03, Nevot-Croce 1.99e-04
  with exp(-2 k0^2 sigma^2): 7.62e-03
Al at 0.1 deg: Im k 0.1506 1/nm, intensity depth 3.32 nm
sweep overflow thickness 4713 nm; recursion R there 0.98141
largest R in 200 random absorbing stacks 0.999998
recursion at 0.5 deg, media 0 air, 1 oxide, 2 Al, 3 SiO2:
  k_0 = 0.356001+0.000000j 1/nm
  k_1 = 0.307114+0.000656j 1/nm
  k_2 = 0.314634+0.000875j 1/nm
  k_3 = 0.321426+0.000503j 1/nm
  r_2 = -0.010337+0.000590j, X_2 = -0.010337+0.000590j
  r_1 = -0.011283-0.000297j, X_1 = -0.020933-0.000113j
  r_0 = 0.064095-0.000943j, X_0 = 0.069805-0.020900j
theta 0.1 deg: R rough 9.8590e-01, sharp 9.8613e-01
theta 0.2 deg: R rough 9.4765e-01, sharp 9.4853e-01
theta 0.3 deg: R rough 5.0477e-02, sharp 5.4591e-02
theta 0.5 deg: R rough 5.3096e-03, sharp 6.8474e-03
theta 1.0 deg: R rough 1.3398e-04, sharp 3.9834e-04
theta 1.5 deg: R rough 3.4834e-06, sharp 4.9491e-05
thickness from 11 fringe minima 42.79 nm, true total 43.0 nm
neglected: dispersion f': 23.74 %
neglected: p polarisation: 0.27 %
neglected: Si below 300 nm oxide: 76.48 %
neglected: 0.01 deg FWHM divergence: 19.28 %
neglected: doublet, 20 eV, weights 2:1: 12.61 %
neglected: long roughness correlation: 27.31 %
neglected: graded profile: 2.98 %
largest of these: Si below 300 nm oxide
beam 0.1 mm, sample 20 mm: overspill below 0.286 deg
```
